# Electrothermal finite volumes from conserved charge and total energy fluxes: test program

```python
"""Finite-volume electrothermal solver built on conserved charge and total energy.

Result under test: with edge fluxes
    I = [Va - Vb + S (Ta - Tb)] / R
    F = (S Tm + Vm) I + G (Ta - Tb)
the balances sum(I) = 0 and sum(F) = 0 at every free node already contain
Joule, Peltier and Thomson heat, so none of them may be added as a source.
V: electrochemical potential / charge (V), T: temperature (K), S: Seebeck
coefficient (V/K), R: resistance, G: thermal conductance, m: edge mean.
In the layered device fluxes and G are per unit area and R is resistance
times area (SI inside).
"""
from collections import namedtuple
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar, root_scalar
from scipy.sparse.linalg import spsolve

T_REF = 300.0
Layer = namedtuple("Layer", "length rho kappa S0 S1 alpha beta")


def seebeck(layer, T):
    return layer.S0 + layer.S1 * (T - T_REF)


def edge_state(net, V, T):
    a, b = net["a"], net["b"]
    Tm, Vm, dT = (T[a] + T[b]) / 2, (V[a] + V[b]) / 2, T[a] - T[b]
    S = net["S0"] + net["S1"] * (Tm - T_REF)
    R = net["R"] * (1 + net["alpha"] * (Tm - T_REF))
    G = net["G"] * (1 + net["beta"] * (Tm - T_REF))
    I = (V[a] - V[b] + S * dT) / R
    F = (S * Tm + Vm) * I + G * dT
    return I, F, S, R, G, Tm, Vm, dT


def assemble(net, u, inject, source):
    """Residuals of charge and energy balance, and their Jacobian."""
    n = len(u) // 2
    a, b = net["a"], net["b"]
    I, F, S, R, G, Tm, Vm, dT = edge_state(net, u[:n], u[n:])
    r = np.concatenate([-inject, -source])
    for row, val in ((a, I), (b, -I), (n + a, F), (n + b, -F)):
        np.add.at(r, row, val)
    common = 0.5 * (net["S1"] * dT - I * net["R"] * net["alpha"]) / R
    dI = [1 / R, -1 / R, S / R + common, -S / R + common]
    P = S * Tm + Vm
    c = 0.5 * I * (S + net["S1"] * Tm) + 0.5 * net["G"] * net["beta"] * dT
    dF = [P * dI[0] + I / 2, P * dI[1] + I / 2,
          P * dI[2] + c + G, P * dI[3] + c - G]
    rows, cols, vals = [], [], []
    for k, col in enumerate((a, b, n + a, n + b)):
        for row, val in ((a, dI[k]), (b, -dI[k]), (n + a, dF[k]), (n + b, -dF[k])):
            rows.append(row)
            cols.append(col)
            vals.append(val)
    jac = sparse.coo_matrix((np.concatenate(vals),
                             (np.concatenate(rows), np.concatenate(cols))),
                            shape=(2 * n, 2 * n)).tocsr()
    return r, jac


def solve(net, inject, fixed_T, source=None, ground=0, V_ground=0.0):
    """Newton iteration; current may enter only at nodes of fixed temperature."""
    n = len(inject)
    source = np.zeros(n) if source is None else source
    u = np.concatenate([np.full(n, V_ground), np.full(n, T_REF)])
    rows = np.array([ground] + [n + i for i in fixed_T])
    target = np.array([V_ground] + list(fixed_T.values()))
    keep = np.ones(2 * n)
    keep[rows] = 0.0
    pin = sparse.csr_matrix((np.ones(len(rows)), (rows, rows)), shape=(2 * n, 2 * n))
    for iteration in range(1, 41):
        r, jac = assemble(net, u, inject, source)
        r[rows] = u[rows] - target
        jac = (sparse.diags(keep) @ jac + pin).tocsr()
        scale = 1 / abs(jac).max(axis=1).toarray().ravel()
        step = spsolve((sparse.diags(scale) @ jac).tocsc(), scale * r)
        u = u - step
        if np.max(np.abs(step[n:])) < 1e-6:
            return u[:n], u[n:], iteration
    raise RuntimeError("Newton iteration did not converge")


def chain(layers, m, contact=None):
    """m equal elements per layer; contact = (r_c, R_th, chooser of the S side)."""
    data, joints = [], []
    for k, layer in enumerate(layers):
        if k and contact:
            side = contact[2](layers[k - 1], layer, key=lambda s: abs(s.S0))
            data.append((contact[0], 1 / contact[1], side.S0, side.S1, 0.0, 0.0))
        if k:
            joints.append(len(data))
        h = layer.length / m
        data += [(layer.rho * h, layer.kappa / h) + tuple(layer[3:])] * m
    net = dict(zip(("R", "G", "S0", "S1", "alpha", "beta"), np.array(data).T))
    net["a"] = np.arange(len(data))
    net["b"] = net["a"] + 1
    return net, joints


def run(layers, J, m=40, contact=None, source=None, V_ground=0.0):
    net, joints = chain(layers, m, contact)
    n = len(net["a"]) + 1
    inject = np.zeros(n)
    inject[0], inject[-1] = J, -J
    V, T, its = solve(net, inject, {0: T_REF, n - 1: T_REF}, source, 0, V_ground)
    return dict(net=net, joints=joints, V=V, T=T, its=its, inject=inject,
                bridge=T[joints[1] + m // 2])


def reservoir_heat(net, V, T, inject, lead_S):
    """Heat given up at each node, from the total energy flux alone."""
    F = edge_state(net, V, T)[1]
    Q = inject * (V + lead_S * T)
    np.add.at(Q, net["a"], -F)
    np.add.at(Q, net["b"], F)
    return Q


def shoot(layers, J):
    """Textbook heat equation with explicit Joule, Thomson and Peltier terms."""
    def march(q0):
        y = np.array([T_REF, q0, 0.0, 0.0, 0.0])  # T, q, V, Joule, Thomson
        record = []
        for k, lay in enumerate(layers):
            def rhs(s, y, lay=lay):
                t = y[0] - T_REF
                slope = -y[1] / (lay.kappa * (1 + lay.beta * t))
                rho = lay.rho * (1 + lay.alpha * t)
                joule, thomson = J * J * rho, -J * y[0] * lay.S1 * slope
                return lay.length * np.array(
                    [slope, joule + thomson, -J * rho - seebeck(lay, y[0]) * slope,
                     joule, thomson])
            y = solve_ivp(rhs, (0, 1), y, method="DOP853", rtol=1e-11,
                          atol=[1e-10, 1e-3, 1e-13, 1e-3, 1e-3]).y[:, -1]
            record.append(y.copy())
            if k + 1 < len(layers):
                y[1] -= J * y[0] * (seebeck(layers[k + 1], y[0]) - seebeck(lay, y[0]))
        return np.array(record)
    root = root_scalar(lambda q: march(q)[-1, 0] - T_REF, method="secant",
                       x0=0.0, x1=-1e7, xtol=1.0)
    assert root.converged
    return march(root.root)


# ---- continuum: divergence of the energy flux equals the explicit heat equation
x, Jc = sp.symbols("x J")
Tf, s0, s1, sig, kap = [sp.Function(name)(x) for name in ("T", "s0", "s1", "sig", "kap")]
Sf = s0 + s1 * Tf
dV = -Jc / sig - Sf * Tf.diff(x)
energy_form = Jc * (Tf * Sf).diff(x) + Jc * dV - (kap * Tf.diff(x)).diff(x)
heat_form = (-(kap * Tf.diff(x)).diff(x) - Jc**2 / sig
             + Jc * Tf * (s0.diff(x) + s1.diff(x) * Tf) + Jc * Tf * s1 * Tf.diff(x))
assert sp.expand(energy_form - heat_form) == 0

# ---- random two-dimensional network: Jacobian, heat ledger, entropy ledger
rng = np.random.default_rng(4)
grid = np.arange(25).reshape(5, 5)
a = np.concatenate([grid[:, :-1].ravel(), grid[:-1].ravel()])
b = np.concatenate([grid[:, 1:].ravel(), grid[1:].ravel()])
ne = len(a)
net2 = dict(a=a, b=b, R=rng.uniform(0.5, 2, ne), G=rng.uniform(0.02, 0.1, ne),
            S0=rng.uniform(-1e-3, 1e-3, ne), S1=rng.uniform(-2e-6, 2e-6, ne),
            alpha=rng.uniform(0, 1e-3, ne), beta=rng.uniform(-1e-3, 0, ne))
inj2 = np.zeros(25)
inj2[0], inj2[-1] = 1.0, -1.0
V2, T2, _ = solve(net2, inj2, {0: 300.0, 24: 340.0})
u2 = np.concatenate([V2, T2]) + rng.normal(size=50)
direction, eps, zero = rng.normal(size=50), 1e-3, np.zeros(25)
numeric = (assemble(net2, u2 + eps * direction, inj2, zero)[0]
           - assemble(net2, u2 - eps * direction, inj2, zero)[0]) / (2 * eps)
analytic = assemble(net2, u2, inj2, zero)[1] @ direction
assert np.max(np.abs(numeric - analytic)) < 1e-6 * np.max(np.abs(analytic))
I2, _, S2, R2, G2, _, _, d2 = edge_state(net2, V2, T2)
Q2 = reservoir_heat(net2, V2, T2, inj2, 0.0)
ledger = np.zeros(25)
np.add.at(ledger, a, I2**2 * R2 / 2 - T2[a] * S2 * I2 - G2 * d2)
np.add.at(ledger, b, I2**2 * R2 / 2 + T2[b] * S2 * I2 + G2 * d2)
ledger_error = np.max(np.abs(ledger - Q2))
assert ledger_error < 1e-8
entropy_made = np.sum(I2**2 * R2 / 2 * (1 / T2[a] + 1 / T2[b])
                      + G2 * d2**2 / (T2[a] * T2[b]))
entropy_out = np.sum(Q2 / T2)
assert abs(entropy_made - entropy_out) < 1e-9 and entropy_out > 0

# ---- silicon cooler: rough typical properties of heavily doped legs
um = 1e-6
pad = Layer(0.5 * um, 4e-8, 170.0, 2e-6, 0.0, 0.0, 0.0)
bridge = pad._replace(length=2 * um)
n_leg = Layer(10 * um, 2e-5, 100.0, -220e-6, -0.5e-6, 0.0, 0.0)
p_leg = Layer(10 * um, 3e-5, 90.0, 250e-6, 0.5e-6, 0.0, 0.0)
device = [pad, n_leg, bridge, p_leg, pad]
J = 2.5e8
base = run(device, J)
V, T, joints, net = base["V"], base["T"], base["joints"], base["net"]
ref = shoot(device, J)
shoot_diff = np.max(np.abs(T[joints] - ref[:-1, 0]))
assert shoot_diff < 1e-5
drop = V[0] - V[-1]
assert abs(drop + ref[-1, 2]) < 1e-7
shifted = run(device, J, V_ground=1.0)
gauge_diff = np.max(np.abs(shifted["T"] - T))
assert gauge_diff < 1e-5

# heat ledger by joint and by layer
peltier = np.array([-J * T[i] * (seebeck(device[k + 1], T[i]) - seebeck(device[k], T[i]))
                    for k, i in enumerate(joints)])
I, _, S, R, G, _, _, _ = edge_state(net, V, T)
Ta, Tb = T[:-1], T[1:]
Sa = net["S0"] + net["S1"] * (Ta - T_REF)
Sb = net["S0"] + net["S1"] * (Tb - T_REF)
thomson = (-I * (Ta * (S - Sa) + Tb * (Sb - S))).reshape(5, -1).sum(axis=1)
joule = (I**2 * R).reshape(5, -1).sum(axis=1)
ref_joule = np.diff(np.concatenate([[0], ref[:, 3]]))
ref_thomson = np.diff(np.concatenate([[0], ref[:, 4]]))
assert np.allclose(joule, ref_joule, rtol=1e-6)
assert np.allclose(thomson, ref_thomson, rtol=1e-3, atol=5.0)
total_heat = peltier.sum() + thomson.sum() + joule.sum()
power = J * drop
assert abs(total_heat - power) < 1e-6 * power
Q = reservoir_heat(net, V, T, base["inject"], pad.S0)
assert abs(Q[0] + Q[-1] - power) < 1e-6 * power

# reversed current and best current
reverse = run(device, -J)
best = minimize_scalar(lambda j: run(device, j)["bridge"], bounds=(5e7, 6e8),
                       method="bounded", options={"xatol": 1e4})

# wrong solver: explicit Peltier heat added to the energy balance
extra = np.zeros(len(T))
extra[joints] = peltier
wrong = run(device, J, source=extra)
Qw = reservoir_heat(wrong["net"], wrong["V"], wrong["T"], wrong["inject"], pad.S0)
wrong_power = J * (wrong["V"][0] - wrong["V"][-1])
imbalance = Qw[0] + Qw[-1] - wrong_power
assert T_REF - wrong["bridge"] > 1.5 * (T_REF - base["bridge"])
assert abs(imbalance) < 0.02 * wrong_power

# closed-form limit: constant properties, vanishing metal thickness
thin = pad._replace(length=1e-9)
simple = [thin, n_leg._replace(S1=0.0), thin, p_leg._replace(S1=0.0), thin]
K = n_leg.kappa / n_leg.length + p_leg.kappa / p_leg.length
R_legs = n_leg.rho * n_leg.length + p_leg.rho * p_leg.length
dS = p_leg.S0 - n_leg.S0
T_closed = (K * T_REF + J**2 * R_legs / 2) / (K + J * dS)
T_thin = run(simple, J, m=4)["bridge"]
assert abs(T_thin - T_closed) < 2e-3
thin_best = minimize_scalar(lambda j: run(simple, j, m=4)["bridge"], bounds=(5e7, 6e8),
                            method="bounded", options={"xatol": 1e4})
J_formula = dS * thin_best.fun / R_legs
assert abs(thin_best.x / J_formula - 1) < 5e-3

# convergence at high current with temperature-dependent rho and kappa
def vary(layers):
    return [s._replace(alpha=2e-3, beta=-4.3e-3) if abs(s.S0) > 1e-4 else s
            for s in layers]


J_hot = 2e9
hot_ref = shoot(vary(device), J_hot)
errors = []
for m in (4, 8, 16, 32):
    hot = run(vary(device), J_hot, m=m)
    errors.append(np.max(np.abs(hot["T"][hot["joints"]] - hot_ref[:-1, 0])))
assert 3.5 < errors[2] / errors[3] < 4.5

# ---- size of neglected effects (rough inputs)
r_c, R_th = 1e-11, 1e-8
cool_si = T_REF - run(device, J, contact=(r_c, R_th, max))["bridge"]
cool_metal = T_REF - run(device, J, contact=(r_c, R_th, min))["bridge"]
cool_vary = T_REF - run(vary(device), J)["bridge"]
width, kappa_sub = 5 * um, 150.0
radius = width / np.sqrt(np.pi)
spread = max(Q[0], Q[-1]) * width**2 / (2 * np.pi * kappa_sub * radius)
k_air, gap = 0.026, 1 * um
fin = (k_air / gap) * (4 / width) * n_leg.length**2 / n_leg.kappa
mfp, density, tau = 0.3 * um, 4e25, 3e-13
mobility = 1 / (n_leg.rho * density * constants.e)
cool_length = np.sqrt(mobility * constants.k * T_REF / constants.e * tau)

W = 1e-4  # W/m2 to W/cm2
print("Lengths pad, leg, bridge (um):", *[round(s.length / um, 2) for s in (pad, n_leg, bridge)])
for name, s in (("metal", pad), ("n leg", n_leg), ("p leg", p_leg)):
    print(f"{name}: rho {s.rho*1e5:.3f} mOhm cm, kappa {s.kappa:.0f} W/(m K), "
          f"S {s.S0*1e6:.0f} uV/K, dS/dT {s.S1*1e6:.1f} uV/K2")
print(f"End temperature {T_REF:.0f} K; current density {J*1e-7:.1f} kA/cm2")
print(f"Elements {len(I)}; Newton iterations {base['its']}")
print("Joint temperatures, left to right (K):", *[f"{t:.4f}" for t in T[joints]])
print(f"Mid-bridge temperature {base['bridge']:.4f} K, cooling {T_REF-base['bridge']:.4f} K")
print(f"Terminal voltage {drop*1e3:.3f} mV; electrical power {power*W:.1f} W/cm2")
print("Peltier heat at joints (W/cm2):", *[f"{v*W:.1f}" for v in peltier])
print("Joule heat by layer (W/cm2):", *[f"{v*W:.2f}" for v in joule])
print("Thomson heat by layer (W/cm2):", *[f"{v*W:.3f}" for v in thomson])
print(f"Sum of all heats {total_heat*W:.1f} W/cm2")
print(f"Heat into left, right end {Q[0]*W:.1f}, {Q[-1]*W:.1f} W/cm2")
print(f"Reversed current: mid-bridge {reverse['bridge']:.4f} K")
print(f"Best current density {best.x*1e-7:.2f} kA/cm2, cooling {T_REF-best.fun:.4f} K")
print(f"Peltier counted twice: false cooling {T_REF-wrong['bridge']:.4f} K")
print(f"  its global energy imbalance {imbalance*W:.2f} W/cm2, "
      f"{100*abs(imbalance)/wrong_power:.2f} % of power")
print(f"Closed form: K {K*W:.0f} W/(cm2 K), R {R_legs*1e10:.2f} uOhm cm2, dS {dS*1e6:.0f} uV/K")
print(f"  bridge: formula {T_closed:.4f} K, solver with 1 nm metal {T_thin:.4f} K")
print(f"  best current: formula {J_formula*1e-7:.2f}, solver {thin_best.x*1e-7:.2f} kA/cm2")
print(f"Largest joint difference from shooting {shoot_diff:.1e} K")
print(f"Largest change on shifting V by 1 V {gauge_diff:.1e} K")
print(f"Random network: heat ledger error {ledger_error:.1e} W")
print(f"  entropy made {entropy_made*1e3:.5f}, delivered {entropy_out*1e3:.5f} mW/K")
print(f"Hot test {J_hot*1e-7:.0f} kA/cm2: hottest joint {hot_ref[:-1,0].max():.2f} K")
print("  errors for 4, 8, 16, 32 elements per layer (K):", *[f"{e:.2e}" for e in errors])
print(f"  last error ratio {errors[2]/errors[3]:.3f}")
print(f"Neglected: contact {r_c*1e4:.0e} Ohm cm2 with thermal {R_th:.0e} m2 K/W")
print(f"  cooling, S of silicon in contact {cool_si:.4f} K")
print(f"  cooling, S of metal in contact {cool_metal:.4f} K")
print("Neglected: leg rho +0.2 %/K and kappa -0.43 %/K" if vary(device)[1].alpha == 2e-3
      and vary(device)[1].beta == -4.3e-3 else "Neglected: property slopes")
print(f"  cooling with them {cool_vary:.4f} K")
print(f"Neglected: substrate spreading, leg width {width/um:.0f} um, "
      f"kappa {kappa_sub:.0f} W/(m K)")
print(f"  temperature rise at hotter end (hemisphere estimate, low for a flat pad) {spread:.3f} K")
print(f"Neglected: air {k_air} W/(m K), gap {gap/um:.0f} um: leak/conduction ratio {fin:.4f}")
print(f"Neglected: phonon path {mfp/um:.1f} um, path/leg length {mfp/n_leg.length:.3f}")
print(f"Neglected: carrier density {density*1e-6:.0e} cm-3, energy time {tau*1e12:.1f} ps")
print(f"  mobility {mobility*1e4:.0f} cm2/Vs, carrier cooling length (nondegenerate estimate) {cool_length*1e9:.1f} nm")
print(f"Field in p leg {J*p_leg.rho*1e-5:.3f} kV/cm")
print("verified")
```

Printed output:

```
Lengths pad, leg, bridge (um): 0.5 10.0 2.0
metal: rho 0.004 mOhm cm, kappa 170 W/(m K), S 2 uV/K, dS/dT 0.0 uV/K2
n leg: rho 2.000 mOhm cm, kappa 100 W/(m K), S -220 uV/K, dS/dT -0.5 uV/K2
p leg: rho 3.000 mOhm cm, kappa 90 W/(m K), S 250 uV/K, dS/dT 0.5 uV/K2
End temperature 300 K; current density 25.0 kA/cm2
Elements 200; Newton iterations 4
Joint temperatures, left to right (K): 300.0374 299.0196 299.0213 300.0549
Mid-bridge temperature 299.0204 K, cooling 0.9796 K
Terminal voltage 125.512 mV; electrical power 3137.8 W/cm2
Peltier heat at joints (W/cm2): 1665.3 -1655.9 -1850.3 1860.5
Joule heat by layer (W/cm2): 0.12 1250.00 0.50 1875.00 0.13
Thomson heat by layer (W/cm2): 0.000 -3.811 0.000 -3.870 0.000
Sum of all heats 3137.8 W/cm2
Heat into left, right end 1271.1, 1866.7 W/cm2
Reversed current: mid-bridge 302.7487 K
Best current density 26.61 kA/cm2, cooling 0.9831 K
Peltier counted twice: false cooling 2.8102 K
  its global energy imbalance 19.73 W/cm2, 0.62 % of power
Closed form: K 1900 W/(cm2 K), R 5.00 uOhm cm2, dS 470 uV/K
  bridge: formula 298.9735 K, solver with 1 nm metal 298.9735 K
  best current: formula 28.10, solver 28.10 kA/cm2
Largest joint difference from shooting 3.5e-07 K
Largest change on shifting V by 1 V 0.0e+00 K
Random network: heat ledger error 1.2e-15 W
  entropy made 9.61354, delivered 9.61354 mW/K
Hot test 200 kA/cm2: hottest joint 347.21 K
  errors for 4, 8, 16, 32 elements per layer (K): 1.36e-01 3.41e-02 8.52e-03 2.13e-03
  last error ratio 3.999
Neglected: contact 1e-07 Ohm cm2 with thermal 1e-08 m2 K/W
  cooling, S of silicon in contact 1.0919 K
  cooling, S of metal in contact 0.7441 K
Neglected: leg rho +0.2 %/K and kappa -0.43 %/K
  cooling with them 0.9783 K
Neglected: substrate spreading, leg width 5 um, kappa 150 W/(m K)
  temperature rise at hotter end (hemisphere estimate, low for a flat pad) 0.176 K
Neglected: air 0.026 W/(m K), gap 1 um: leak/conduction ratio 0.0208
Neglected: phonon path 0.3 um, path/leg length 0.030
Neglected: carrier density 4e+19 cm-3, energy time 0.3 ps
  mobility 78 cm2/Vs, carrier cooling length (nondegenerate estimate) 7.8 nm
Field in p leg 0.075 kV/cm
verified
```
